# Second-Difference Criterion for the Stability of an N-Layer Film: a program that tests the result

```python
"""
Result under test: splitting area A of an N-layer film into equal areas of
N-1 and N+1 layers costs (A/2)*D2E(N), D2E = E(N+1)+E(N-1)-2E(N), so the film
resists this split only if D2E > 0. This is necessary, not sufficient, for
stability against all splits.
Model: free electrons in a film; E = energy per area, d = layer spacing,
D = distance between walls, kF, EF = bulk Fermi wavenumber and energy.
For hard walls the part of E not linear in N is, for thick films,
EF/(2 pi^2 D^2) * sum_s sin(2 s kF D)/s^3.
Internal units: eV and nm. Temperature in K.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, linprog
from scipy.special import spence, expit, xlogy

pi = np.pi
hb2m = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2
dos2d = 1 / (2 * pi * hb2m)            # states per eV nm^2, both spins
k_boltz = const.k / const.e            # eV/K

lattice = 0.495                        # nm, rough value for Pb
valence = 4
spacing = lattice / np.sqrt(3)         # (111) layer spacing
cell = np.sqrt(3) / 4 * lattice**2     # area per surface atom
HARD = (np.inf, np.inf)
SOFT = (4.0, 0.6)                      # barriers above EF, eV, rough
temperature = 300.0
edge_energy = 0.6                      # eV/nm, double-height step, rough


def bulk(d):
    density = valence / (cell * d)
    kf = (3 * pi**2 * density)**(1 / 3)
    return density, kf, hb2m * kf**2


def film_levels(N, d=spacing, walls=HARD):
    """Wall distance from bulk neutrality, and subband energies."""
    density, kf, ef = bulk(d)
    kb = [np.sqrt(kf**2 + w / hb2m) for w in walls]
    tail = 0.0
    for b in kb:
        if np.isfinite(b):
            tail += quad(lambda k: (kf**2 - k**2) / np.sqrt(b**2 - k**2),
                         0, kf)[0]
    D = N * d + (kf**2 / 2 - tail / pi) / (2 * pi * density)
    if not np.isfinite(min(kb)):
        k = np.arange(1, int(1.2 * kf * D / pi) + 1) * pi / D
    else:
        kmax = min(min(kb) * (1 - 1e-12), 1.2 * kf)

        def phase(q):
            return q * D + sum(np.arcsin(q / b) for b in kb)
        k = np.array([brentq(lambda q: phase(q) - j * pi, 0, kmax, xtol=1e-13)
                      for j in range(1, int(phase(kmax) / pi) + 1)])
    return D, hb2m * k**2


def film_energy(N, d=spacing, walls=HARD):
    """Energy per area at T = 0 of the neutral film."""
    eps = film_levels(N, d, walls)[1]
    sigma = valence * N / cell
    mu_trial = (sigma / dos2d + np.cumsum(eps)) / np.arange(1, len(eps) + 1)
    J = int(np.sum(mu_trial > eps))
    assert J < len(eps) or walls != HARD
    mu = mu_trial[J - 1]
    return dos2d / 2 * (J * mu**2 - np.sum(eps[:J]**2))


def thermal_state(N, T):
    """Chemical potential and free energy per area of the electrons."""
    eps = film_levels(N)[1]
    kt = k_boltz * T
    sigma = valence * N / cell
    mu = brentq(lambda m: dos2d * kt * np.sum(np.logaddexp(0, (m - eps) / kt))
                - sigma, 0.5 * EF, 1.5 * EF, xtol=1e-13)
    omega = dos2d * kt**2 * np.sum(spence(1 + np.exp((mu - eps) / kt)))
    return mu, mu * sigma + omega


def second_difference(func, N):
    return func(N + 1) + func(N - 1) - 2 * func(N)


n_bulk, kF, EF = bulk(spacing)
surface_const = EF * kF**2 / (40 * pi)
harmonics = np.arange(1, 201)


def oscillation(N):
    return film_energy(N) - 0.6 * EF * n_bulk * spacing * N - surface_const


def amplitude(N):
    return EF / (2 * pi**2 * film_levels(N)[0]**2)


def osc_formula(N):
    D = film_levels(N)[0]
    return amplitude(N) * np.sum(np.sin(2 * harmonics * kF * D) / harmonics**3)


def d2_formula(N):
    D = film_levels(N)[0]
    return -4 * amplitude(N) * np.sum(
        np.sin(harmonics * kF * spacing)**2
        * np.sin(2 * harmonics * kF * D) / harmonics**3)


# --- Split energy from filling discrete states in finite periodic boxes ---
def box_energy(N, Lx, Ly):
    D = N * spacing + 3 * pi / (4 * kF)
    cut = 1.05 * EF
    kcut = np.sqrt(cut / hb2m)
    mx = np.arange(-int(kcut * Lx / (2 * pi)), int(kcut * Lx / (2 * pi)) + 1)
    my = np.arange(-int(kcut * Ly / (2 * pi)), int(kcut * Ly / (2 * pi)) + 1)
    plane = (hb2m * ((2 * pi * mx[:, None] / Lx)**2
                     + (2 * pi * my[None, :] / Ly)**2)).ravel()
    parts = []
    for j in range(1, int(kcut * D / pi) + 1):
        e = plane + hb2m * (j * pi / D)**2
        parts.append(e[e < cut])
    e = np.sort(np.concatenate(parts))
    electrons = n_bulk * N * spacing * Lx * Ly
    full = int(electrons // 2)
    assert full < len(e)
    return 2 * np.sum(e[:full]) + (electrons - 2 * full) * e[full]


side = 40.0
box_d2 = {}
for N in (7, 8):
    change = (box_energy(N - 1, side, side) + box_energy(N + 1, side, side)
              - box_energy(N, side, 2 * side))
    box_d2[N] = change / side**2
    exact = second_difference(film_energy, N)
    # tolerance: shell effects of the finite lateral box
    assert abs(box_d2[N] - exact) < 0.01, (N, box_d2[N], exact)
    assert abs(exact) > 0.05

# --- Thick-film laws against subband sums; error must fall with N ---
def law_errors(Ns):
    e1 = max(abs(oscillation(N) - osc_formula(N)) / amplitude(N) for N in Ns)
    e2 = max(abs(second_difference(film_energy, N) - d2_formula(N))
             / (4 * amplitude(N)) for N in Ns)
    return e1, e2


err_mid = law_errors(range(40, 61))
err_thick = law_errors(range(160, 241))
assert err_mid[0] < 0.05 and err_mid[1] < 0.04, err_mid
assert err_thick[0] < 0.5 * err_mid[0], (err_mid, err_thick)
assert err_thick[1] < 0.5 * err_mid[1], (err_mid, err_thick)

# --- Splits into allowed thicknesses: linear program against pair search ---
allowed = np.arange(4, 31)
osc = np.array([oscillation(N) for N in allowed])
judged = range(5, 25)
d2, gap, partners = {}, {}, {}
for N in judged:
    lp = linprog(osc, A_eq=np.vstack([np.ones(len(allowed)), allowed]),
                 b_eq=[1, N], bounds=(0, None), method="highs")
    assert lp.status == 0
    own = osc[N - allowed[0]]
    best, pair = own, (N, N)
    for a in range(allowed[0], N):
        for b in range(N + 1, allowed[-1] + 1):
            mix = ((b - N) * osc[a - allowed[0]]
                   + (N - a) * osc[b - allowed[0]]) / (b - a)
            if mix < best:
                best, pair = mix, (a, b)
    assert abs(best - lp.fun) < 1e-6, (N, best, lp.fun)
    d2[N] = second_difference(film_energy, N)
    gap[N], partners[N] = own - lp.fun, pair
    if d2[N] < -1e-5:
        assert gap[N] > 1e-6
local_only = [N for N in judged if d2[N] > 1e-4 and gap[N] > 1e-4]
on_hull = [N for N in judged if gap[N] < 1e-6]
assert local_only and on_hull

# --- Smallest stripe width that pays, from explicit height profiles ---
# Estimate: each stripe is given the energy per area of a very wide region,
# though stripes this narrow are comparable in width to the film's thickness.
N_ex = 8
assert d2[N_ex] < 0
grid = 0.01
E_of = {N: film_energy(N) for N in (N_ex - 1, N_ex, N_ex + 1)}
width_scan = None
for m in range(1, 5000):
    heights = np.repeat([N_ex - 1, N_ex + 1], m)
    edges = np.count_nonzero(heights != np.roll(heights, 1))
    total = (grid * (np.sum(heights == N_ex - 1) * E_of[N_ex - 1]
                     + np.sum(heights == N_ex + 1) * E_of[N_ex + 1])
             + edges * edge_energy)
    if total < grid * len(heights) * E_of[N_ex]:
        width_scan = m * grid
        break
width_min = 2 * edge_energy / abs(d2[N_ex])
assert width_scan is not None and abs(width_scan - width_min) < 1.5 * grid

# --- Soft-wall levels against finite-difference diagonalization ---
D_soft, eps_soft = film_levels(N_ex, spacing, SOFT)
h = D_soft / 1500
x = (np.arange(-int(2 / h), 1500 + int(4 / h)) + 0.5) * h
V = np.where(x < 0, EF + SOFT[0], np.where(x > D_soft, EF + SOFT[1], 0.0))
count = int(np.sum(eps_soft < EF))
fd = eigh_tridiagonal(V + 2 * hb2m / h**2, -hb2m / h**2 * np.ones(len(x) - 1),
                      eigvals_only=True, select="i",
                      select_range=(0, count - 1))
assert np.max(np.abs(fd - eps_soft[:count])) < 3e-3   # grid error ~ h^2

# --- Thermal free energy against quadrature of energy and entropy ---
mu_T, F_T = thermal_state(N_ex, temperature)
kt = k_boltz * temperature
F_quad = 0.0
for e0 in film_levels(N_ex)[1]:
    e = np.linspace(e0, max(mu_T, e0) + 2.0, 40001)
    f, g = expit((mu_T - e) / kt), expit((e - mu_T) / kt)
    F_quad += dos2d * trapezoid(e * f + kt * (xlogy(f, f) + xlogy(g, g)), e)
assert abs(F_quad - F_T) < 1e-3, (F_quad, F_T)

# --- Worked example ---
mev = 1000 * cell                      # eV/nm^2 -> meV per surface atom
print(f"lattice parameter (rough, Pb): {lattice:.3f} nm")
print(f"valence electrons per atom: {valence}")
print(f"layer spacing d: {spacing:.4f} nm")
print(f"area per surface atom: {cell:.4f} nm^2")
print(f"electron density: {n_bulk:.1f} nm^-3")
print(f"Fermi wavenumber kF: {kF:.3f} nm^-1")
print(f"Fermi energy EF: {EF:.3f} eV")
print(f"kF*d/pi (turns of phase per layer): {kF * spacing / pi:.4f}")
print(f"wall offset 3pi/(4kF): {3 * pi / (4 * kF):.4f} nm")
print(f"energy of both surfaces: {surface_const:.2f} eV/nm^2")
print("Table in meV per surface atom:")
print("Eosc=oscillation, D2=second difference, gap=above hull,")
print("D2T=300 K, D2soft=soft walls, D2short=spacing -2%")
print(" N    Eosc      D2     gap     D2T  D2soft D2short")
for N in range(5, 17):
    row = [oscillation(N), d2[N], gap[N],
           second_difference(lambda q: thermal_state(q, temperature)[1], N),
           second_difference(lambda q: film_energy(q, spacing, SOFT), N),
           second_difference(lambda q: film_energy(q, 0.98 * spacing), N)]
    print(f"{N:2d} " + " ".join(f"{v * mev:7.2f}" for v in row))
print("N=5-24, D2>0:", [N for N in judged if d2[N] > 0])
print("N=5-24, on hull (phases 4-30):", on_hull)
print("N=5-24, D2>0 but above hull:", local_only)
N_lo = local_only[0]
print(f"best allowed split of N={N_lo}: into {partners[N_lo]} layers")
agree = sum((np.cos(2 * kF * spacing * N) > 0) == (d2[N] > 0) for N in judged)
print(f"first-harmonic sign rule right: {agree} of {len(judged)} films")
print(f"N=8 wall distance D: {film_levels(8)[0]:.4f} nm")
print(f"N=8 D2, subband sum: {d2[8]:.4f} eV/nm^2")
print(f"N=8 D2, discrete box states: {box_d2[8]:.4f} eV/nm^2")
print(f"N=7 D2, subband sum: {d2[7]:.4f} eV/nm^2")
print(f"N=7 D2, discrete box states: {box_d2[7]:.4f} eV/nm^2")
print(f"N=8 D2, thick-film formula: {d2_formula(8):.4f} eV/nm^2")
print(f"N=8 split energy D2/2: {d2[8] / 2 * mev:.2f} meV per surface atom")
print(f"Eosc law error, N=40-60: {100 * err_mid[0]:.2f} % of amplitude")
print(f"Eosc law error, N=160-240: {100 * err_thick[0]:.2f} %")
print(f"D2 law error, N=40-60: {100 * err_mid[1]:.2f} % of 4*amplitude")
print(f"D2 law error, N=160-240: {100 * err_thick[1]:.2f} %")
print(f"double-step energy (rough): {edge_energy:.2f} eV/nm")
print(f"N=8 smallest paying stripe width (wide-region energies): {width_min:.2f} nm")
print(f"same from height profiles: {width_scan:.2f} nm")
entropy = kt * np.log(2) / width_min**2
print(f"kT ln2 per square patch of that width: {1000 * entropy:.3f} meV/nm^2")
print(f"N=8 energy gain, cancelled by edge costs at that width: {-500 * d2[8]:.1f} meV/nm^2")
print(f"soft-wall barriers above EF (rough): {SOFT[0]}, {SOFT[1]} eV")
print("every check passed")
```

It prints:

```
lattice parameter (rough, Pb): 0.495 nm
valence electrons per atom: 4
layer spacing d: 0.2858 nm
area per surface atom: 0.1061 nm^2
electron density: 131.9 nm^-3
Fermi wavenumber kF: 15.749 nm^-1
Fermi energy EF: 9.449 eV
kF*d/pi (turns of phase per layer): 1.4326
wall offset 3pi/(4kF): 0.1496 nm
energy of both surfaces: 18.65 eV/nm^2
Table in meV per surface atom:
Eosc=oscillation, D2=second difference, gap=above hull,
D2T=300 K, D2soft=soft walls, D2short=spacing -2%
 N    Eosc      D2     gap     D2T  D2soft D2short
 5  -12.35   36.37    0.00   35.88   -5.09   70.06
 6   10.19  -43.56   22.07  -43.08  -15.70  -59.14
 7  -10.84   40.44    0.57   39.95   26.84   36.54
 8    8.57  -32.77   19.51  -32.28  -26.54  -17.24
 9   -4.79   21.83    5.69   21.35   22.39   -1.42
10    3.68  -12.47   13.69  -12.00  -17.10   14.42
11   -0.31    2.48    9.22    2.45    9.88  -16.94
12   -1.84    5.39    7.23    4.96   -3.65   14.94
13    2.02   -8.78   10.62   -8.32   -2.06  -10.67
14   -2.89   10.34    5.24    9.85    6.44    3.38
15    2.53   -9.76   10.19   -9.27   -7.74    3.00
16   -1.80    7.73    5.39    7.26    7.79   -6.23
N=5-24, D2>0: [5, 7, 9, 11, 12, 14, 16, 18, 19, 21, 23]
N=5-24, on hull (phases 4-30): [5]
N=5-24, D2>0 but above hull: [7, 9, 11, 12, 14, 16, 18, 19, 21, 23]
best allowed split of N=7: into (5, 30) layers
first-harmonic sign rule right: 20 of 20 films
N=8 wall distance D: 2.4359 nm
N=8 D2, subband sum: -0.3089 eV/nm^2
N=8 D2, discrete box states: -0.3060 eV/nm^2
N=7 D2, subband sum: 0.3811 eV/nm^2
N=7 D2, discrete box states: 0.3786 eV/nm^2
N=8 D2, thick-film formula: -0.2955 eV/nm^2
N=8 split energy D2/2: -16.38 meV per surface atom
Eosc law error, N=40-60: 1.16 % of amplitude
Eosc law error, N=160-240: 0.39 %
D2 law error, N=40-60: 2.16 % of 4*amplitude
D2 law error, N=160-240: 0.49 %
double-step energy (rough): 0.60 eV/nm
N=8 smallest paying stripe width (wide-region energies): 3.89 nm
same from height profiles: 3.89 nm
kT ln2 per square patch of that width: 1.187 meV/nm^2
N=8 energy gain, cancelled by edge costs at that width: 154.4 meV/nm^2
soft-wall barriers above EF (rough): 4.0, 0.6 eV
every check passed
```
